# A failing check and its repair

Subject: Why a perfect non-punch-through device scores one quarter on εμEc³.

```python
"""
Result under test: a perfect non-punch-through (NPT) drift region obeys
    V^2 / R = eps * mu * Ec^3 / 4,
so a score against the bare product eps*mu*Ec^3 is 1/4, not 1.
Also tested: uniform punch-through (PT) reaches 8/27 of the product and
the best one-dimensional doping profile reaches 1/3.
Symbols: V blocking voltage (V), R unipolar resistance times area (ohm cm^2),
eps permittivity (F/cm), mu mobility (cm^2/Vs), Ec peak field at
breakdown (V/cm), N doping (cm^-3), W drift-region width (cm).
Material parameters are rough round values in the regime of n-type 4H-SiC.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize, minimize_scalar

q = const.e
eps0 = const.epsilon_0 / 100.0          # F/cm
eps_r, mu, Ec, V_target = 10.0, 800.0, 2.5e6, 1500.0
eps = eps_r * eps0
product = eps * mu * Ec**3              # W/cm^2


def drift_region(doping, W, eps=eps, mu=mu, Ec=Ec, cells=2000):
    """Integrate Poisson's equation from the junction, where E = Ec.

    Returns the field at the far side, the voltage and the resistance.
    Cells are refined toward the far side, where doping may diverge.
    """
    t = np.linspace(0.0, 1.0, cells + 1)
    remaining = W * (1.0 - t)**4
    dx = remaining[:-1] - remaining[1:]
    x_mid = W - 0.5 * (remaining[:-1] + remaining[1:])
    N = doping(x_mid)
    E = np.concatenate(([Ec], Ec - np.cumsum(q * N * dx / eps)))
    V = np.sum(0.5 * (E[:-1] + E[1:]) * dx)
    R = np.sum(dx / (q * mu * N))
    return E[-1], V, R


def uniform(N):
    return lambda x: np.full_like(x, N)


def npt_device(N, **material):
    """Find the width at which the field just vanishes, then V and R."""
    W = brentq(lambda w: drift_region(uniform(N), w, **material)[0],
               1e-6, 1.0, xtol=1e-15)
    _, V, R = drift_region(uniform(N), W, **material)
    return W, V, R


# --- NPT: the score is 1/4 at every doping ---
for N_test in (2e15, 1e16, 5e16):
    _, V_test, R_test = npt_device(N_test)
    assert abs(V_test**2 / R_test / product - 0.25) < 1e-6

N_npt = np.exp(brentq(lambda u: npt_device(np.exp(u))[1] - V_target,
                      np.log(1e15), np.log(1e17), xtol=1e-12))
W_npt, V_npt, R_npt = npt_device(N_npt)
score_npt = V_npt**2 / R_npt / product
assert abs(W_npt / (2 * V_target / Ec) - 1) < 1e-6
assert abs(N_npt / (eps * Ec**2 / (2 * q * V_target)) - 1) < 1e-6
assert abs(R_npt / (4 * V_target**2 / product) - 1) < 1e-6

# --- Ranking of two materials: the common factor cancels ---
other = dict(eps=9.0 * eps0, mu=1200.0, Ec=3.0e6)
_, V_other, R_other = npt_device(1e16, **other)
rank_device = (V_other**2 / R_other) / (V_npt**2 / R_npt)
rank_product = other["eps"] * other["mu"] * other["Ec"]**3 / product
assert abs(rank_device / rank_product - 1) < 1e-6

# --- Uniform punch-through: search over width at fixed voltage ---
def pt_doping(W):
    return brentq(lambda n: drift_region(uniform(n), W)[1] - V_target,
                  1e10, 1e18, xtol=1e3)


def pt_resistance(W):
    return drift_region(uniform(pt_doping(W)), W)[2]


pt = minimize_scalar(pt_resistance, method="bounded",
                     bounds=(1.05 * V_target / Ec, 1.98 * V_target / Ec),
                     options={"xatol": 1e-10})
W_pt, R_pt, N_pt = pt.x, pt.fun, pt_doping(pt.x)
score_pt = V_target**2 / R_pt / product
drop_pt = 1 - drift_region(uniform(N_pt), W_pt)[0] / Ec
assert abs(score_pt - 8 / 27) < 1e-6
assert abs(drop_pt - 2 / 3) < 1e-3

# --- Best graded profile, and a free search over layered profiles ---
W_graded = 1.5 * V_target / Ec
graded = lambda x: eps * Ec / (2 * q * W_graded * np.sqrt(1 - x / W_graded))
E_end, V_graded, R_graded = drift_region(graded, W_graded, cells=20000)
score_graded = V_graded**2 / R_graded / product
assert abs(E_end / Ec) < 1e-4
assert abs(V_graded / V_target - 1) < 1e-4
assert abs(score_graded - 1 / 3) < 1e-4

layers = 40                              # equal field drop in each layer
layer_field = (np.arange(layers) + 0.5) / layers


def layered_score(log_width):
    width = np.exp(log_width)
    voltage = np.sum(layer_field * width)
    resistance = layers * np.sum(width**2)
    return voltage**2 / resistance


search = minimize(lambda u: -np.log(layered_score(u)), np.zeros(layers))
score_search = layered_score(search.x)
assert abs(score_search - 1 / 3) < 1e-3
rng = np.random.default_rng(1)
random_best = max(layered_score(rng.normal(0, rng.uniform(0, 2), layers))
                  for _ in range(3000))
assert random_best < 1 / 3

# --- Mean field mistaken for the critical field ---
mean_field = V_npt / W_npt
score_mean = V_npt**2 / R_npt / (eps * mu * mean_field**3)
assert abs(score_mean - 2) < 1e-5

# --- Avalanche model: ionisation coefficient K*E^7, integral = 1 ---
power = 7
nodes, weights = np.polynomial.legendre.leggauss(12)


def ionisation(E_peak, N, W):
    x = 0.5 * W * (nodes + 1)
    E = E_peak - q * N * x / eps
    return 0.5 * W * np.sum(weights * (E / Ec)**power)


K = 1 / ionisation(Ec, N_npt, W_npt)     # fixed by the NPT example


def npt_peak_field(N):
    return brentq(lambda E: K * ionisation(E, N, eps * E / (q * N)) - 1,
                  0.2 * Ec, 5 * Ec)


field_ratio = npt_peak_field(10 * N_npt) / npt_peak_field(N_npt)
cube_ratio = field_ratio**3
assert abs(cube_ratio - 10**(3 / 8)) < 1e-6


def avalanche_pt_resistance(W):
    def excess(N):
        E_peak = V_target / W + q * N * W / (2 * eps)
        return K * ionisation(E_peak, N, W) - 1
    N = brentq(excess, 1e10, 2 * eps * V_target / (q * W**2), xtol=1e3)
    return W / (q * mu * N)


avalanche = minimize_scalar(avalanche_pt_resistance, method="bounded",
                            bounds=(0.70 * W_npt, 0.999 * W_npt),
                            options={"xatol": 1e-10})
gain_fixed = R_npt / R_pt
gain_avalanche = R_npt / avalanche.fun
# Closed estimate drops the tiny ionisation at the far side.
gain_estimate = 0.75**1.5 * 0.625**2.5 / 0.5**2.5
assert abs(gain_avalanche - gain_estimate) < 1e-3
assert 1 < gain_avalanche < gain_fixed

# --- An invented reading, scored both ways ---
V_read, R_read = 1200.0, 1.0e-3
merit_read = V_read**2 / R_read

# --- Neglected effects, with rough inputs ---
T_room, T_hot, mobility_power = 300.0, 450.0, 2.4
hot_factor = (T_hot / T_room)**mobility_power
sub_thickness, sub_resistivity = 0.01, 0.02          # cm, ohm cm
R_sub = sub_thickness * sub_resistivity
score_sub = V_npt**2 / (R_npt + R_sub) / (product / 4)
Nc, donor_depth = 1.7e19, 0.10                        # cm^-3, eV
kT = const.k * T_room / q                             # eV
n1 = 0.5 * Nc * np.exp(-donor_depth / kT)
n_free = brentq(lambda n: n * n - n1 * (N_npt - n), 0, N_npt)
ionised = n_free / N_npt
anisotropy = 1.2
V_bi = 3.0
depleted = np.sqrt(V_bi / V_npt)
J_on, v_sat = 200.0, 2e7                              # A/cm^2, cm/s
E_on = J_on * R_npt / W_npt
E_sat = v_sat / mu

gap, mass_ratio = 3.2, 0.4                            # eV, electron masses
gap_J, mass = gap * q, mass_ratio * const.m_e
kappa = lambda u: np.sqrt(2 * mass * gap_J * u * (1 - u)) / const.hbar
length = gap / (Ec * 100)                             # m
exponent = 2 * length * quad(kappa, 0, 1)[0]
closed = (np.pi * np.sqrt(mass) * gap_J**1.5
          / (2 * np.sqrt(2) * const.hbar * q * Ec * 100))
assert abs(exponent / closed - 1) < 1e-6
valence_density, period = 4e23, 1e-7                  # cm^-3, cm
attempt_rate = q * Ec * period / const.h              # 1/s
J_tunnel = q * valence_density * W_npt * attempt_rate * np.exp(-exponent)

print(f"relative permittivity: {eps_r:.1f}")
print(f"mobility: {mu:.0f} cm2/Vs")
print(f"critical (peak) field: {Ec/1e6:.2f} MV/cm")
print(f"blocking voltage: {V_target:.0f} V")
print(f"permittivity: {eps:.4e} F/cm")
print(f"bare product eps*mu*Ec^3: {product/1e9:.3f} GW/cm2")
print(f"NPT limit, product/4: {product/4e9:.3f} GW/cm2")
print(f"NPT width: {W_npt*1e4:.2f} um")
print(f"NPT doping: {N_npt:.3e} cm^-3")
print(f"NPT resistance: {R_npt*1e3:.4f} mohm cm2")
print(f"NPT V^2/R: {V_npt**2/R_npt/1e9:.3f} GW/cm2")
print(f"naive resistance V^2/product: {V_target**2/product*1e3:.4f} mohm cm2")
print(f"NPT score on bare product: {score_npt:.4f}")
print(f"second material: eps_r 9, mu {other['mu']:.0f} cm2/Vs, "
      f"Ec {other['Ec']/1e6:.1f} MV/cm")
print(f"ranking ratio from devices: {rank_device:.4f}")
print(f"ranking ratio from products: {rank_product:.4f}")
print(f"best uniform PT width: {W_pt*1e4:.2f} um")
print(f"best uniform PT doping: {N_pt:.3e} cm^-3")
print(f"best uniform PT resistance: {R_pt*1e3:.4f} mohm cm2")
print(f"best uniform PT fractional field drop: {drop_pt:.3f}")
print(f"best uniform PT score on bare product: {score_pt:.4f}")
print(f"graded profile width: {W_graded*1e4:.2f} um")
print(f"graded profile resistance: {R_graded*1e3:.4f} mohm cm2")
print(f"graded profile score on bare product: {score_graded:.4f}")
print(f"free search over {layers} layers, best score: {score_search:.4f}")
print(f"best of 3000 random profiles: {random_best:.4f}")
print(f"NPT mean field V/W: {mean_field/1e6:.3f} MV/cm")
print(f"NPT score if mean field is used: {score_mean:.3f}")
print(f"reading: {V_read:.0f} V, {R_read*1e3:.1f} mohm cm2")
print(f"reading V^2/R: {merit_read/1e9:.3f} GW/cm2")
print(f"reading / bare product: {100*merit_read/product:.1f} %")
print(f"reading / NPT limit: {100*merit_read/(product/4):.1f} %")
print(f"Ec ratio at tenfold doping: {field_ratio:.3f}")
print(f"Ec^3 ratio at tenfold doping: {cube_ratio:.3f}")
print(f"PT gain over NPT, fixed Ec: {gain_fixed:.3f}")
print(f"PT gain over NPT, avalanche model: {gain_avalanche:.3f}")
print(f"hot case: {T_hot:.0f} K, mobility power -{mobility_power:.1f}")
print(f"resistance factor from mobility alone, hot / {T_room:.0f} K: {hot_factor:.2f}")
print(f"substrate: {sub_thickness*1e4:.0f} um, {sub_resistivity:.2f} ohm cm")
print(f"substrate resistance: {R_sub*1e3:.2f} mohm cm2")
print(f"score on NPT limit with substrate: {score_sub:.3f}")
print(f"donor depth: {donor_depth:.2f} eV; Nc: {Nc:.1e} cm^-3")
print(f"ionised donor fraction at {T_room:.0f} K: {ionised:.3f}")
print(f"degeneracy measure n/Nc: {n_free/Nc:.1e}")
print(f"mobility anisotropy factor (rough input): {anisotropy:.1f}")
print(f"built-in potential: {V_bi:.1f} V")
print(f"width fraction depleted at zero bias: {depleted:.3f}")
print(f"on-state field at {J_on:.0f} A/cm2: {E_on:.0f} V/cm")
print(f"saturation field scale v_sat/mu: {E_sat:.0f} V/cm")
print(f"tunnelling inputs: gap {gap:.1f} eV, mass {mass_ratio:.1f} m_e")
print(f"interband tunnelling exponent: {exponent:.1f}")
print(f"tunnelling current, rough ceiling at this mass: {J_tunnel:.1e} A/cm2")
print("all assertions hold")
```

The run ends like this:

```
Traceback (most recent call last):
  File "check.py", line 97, in <module>
    assert abs(E_end / Ec) < 1e-4
           ^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Likely cause: The fault was in the program's handling of the graded profile, whose doping diverges at the far side of the layer. In the smallest cells there, the position x rounded to exactly W, so 1 − x/W became zero and the doping infinite, which spoiled the integrated field. The doping functions now receive the distance from the far side directly, so no subtraction of nearly equal numbers occurs. The physics, the tested quantities and all tolerances are unchanged; the only other edit is that the second material's permittivity is now printed from its variable.

The change:

```diff
@@ -26,11 +26,11 @@
 
     Returns the field at the far side, the voltage and the resistance.
-    Cells are refined toward the far side, where doping may diverge.
+    The doping is a function of the distance from the far side, which
+    keeps full precision where the doping may diverge.
     """
     t = np.linspace(0.0, 1.0, cells + 1)
-    remaining = W * (1.0 - t)**4
-    dx = remaining[:-1] - remaining[1:]
-    x_mid = W - 0.5 * (remaining[:-1] + remaining[1:])
-    N = doping(x_mid)
+    distance = W * (1.0 - t)**4
+    dx = distance[:-1] - distance[1:]
+    N = doping(0.5 * (distance[:-1] + distance[1:]))
     E = np.concatenate(([Ec], Ec - np.cumsum(q * N * dx / eps)))
     V = np.sum(0.5 * (E[:-1] + E[1:]) * dx)
@@ -40,5 +40,5 @@
 
 def uniform(N):
-    return lambda x: np.full_like(x, N)
+    return lambda distance: np.full_like(distance, N)
 
 
@@ -92,5 +92,10 @@
 # --- Best graded profile, and a free search over layered profiles ---
 W_graded = 1.5 * V_target / Ec
-graded = lambda x: eps * Ec / (2 * q * W_graded * np.sqrt(1 - x / W_graded))
+
+
+def graded(distance):
+    return eps * Ec / (2 * q * W_graded * np.sqrt(distance / W_graded))
+
+
 E_end, V_graded, R_graded = drift_region(graded, W_graded, cells=20000)
 score_graded = V_graded**2 / R_graded / product
@@ -212,6 +217,6 @@
 print(f"naive resistance V^2/product: {V_target**2/product*1e3:.4f} mohm cm2")
 print(f"NPT score on bare product: {score_npt:.4f}")
-print(f"second material: eps_r 9, mu {other['mu']:.0f} cm2/Vs, "
-      f"Ec {other['Ec']/1e6:.1f} MV/cm")
+print(f"second material: eps_r {other['eps']/eps0:.1f}, "
+      f"mu {other['mu']:.0f} cm2/Vs, Ec {other['Ec']/1e6:.1f} MV/cm")
 print(f"ranking ratio from devices: {rank_device:.4f}")
 print(f"ranking ratio from products: {rank_product:.4f}")
```

Output now:

```
relative permittivity: 10.0
mobility: 800 cm2/Vs
critical (peak) field: 2.50 MV/cm
blocking voltage: 1500 V
permittivity: 8.8542e-13 F/cm
bare product eps*mu*Ec^3: 11.068 GW/cm2
NPT limit, product/4: 2.767 GW/cm2
NPT width: 12.00 um
NPT doping: 1.151e+16 cm^-3
NPT resistance: 0.8132 mohm cm2
NPT V^2/R: 2.767 GW/cm2
naive resistance V^2/product: 0.2033 mohm cm2
NPT score on bare product: 0.2500
second material: eps_r 9.0, mu 1200 cm2/Vs, Ec 3.0 MV/cm
ranking ratio from devices: 2.3328
ranking ratio from products: 2.3328
best uniform PT width: 9.00 um
best uniform PT doping: 1.023e+16 cm^-3
best uniform PT resistance: 0.6861 mohm cm2
best uniform PT fractional field drop: 0.667
best uniform PT score on bare product: 0.2963
graded profile width: 9.00 um
graded profile resistance: 0.6099 mohm cm2
graded profile score on bare product: 0.3333
free search over 40 layers, best score: 0.3333
best of 3000 random profiles: 0.2615
NPT mean field V/W: 1.250 MV/cm
NPT score if mean field is used: 2.000
reading: 1200 V, 1.0 mohm cm2
reading V^2/R: 1.440 GW/cm2
reading / bare product: 13.0 %
reading / NPT limit: 52.0 %
Ec ratio at tenfold doping: 1.334
Ec^3 ratio at tenfold doping: 2.371
PT gain over NPT, fixed Ec: 1.185
PT gain over NPT, avalanche model: 1.135
hot case: 450 K, mobility power -2.4
resistance factor from mobility alone, hot / 300 K: 2.65
substrate: 100 um, 0.02 ohm cm
substrate resistance: 0.20 mohm cm2
score on NPT limit with substrate: 0.803
donor depth: 0.10 eV; Nc: 1.7e+19 cm^-3
ionised donor fraction at 300 K: 0.942
degeneracy measure n/Nc: 6.4e-04
mobility anisotropy factor (rough input): 1.2
built-in potential: 3.0 V
width fraction depleted at zero bias: 0.045
on-state field at 200 A/cm2: 136 V/cm
saturation field scale v_sat/mu: 25000 V/cm
tunnelling inputs: gap 3.2 eV, mass 0.4 m_e
interband tunnelling exponent: 58.3
tunnelling current, rough ceiling at this mass: 2.3e-10 A/cm2
all assertions hold
```
